# Single-orbital entropy of the Hubbard dimer in two orbital bases: verification in Python

```python
"""Single-orbital entropy of the two-electron Hubbard dimer ground state.

Result under test, with tan(phi) = U/(4t), t > 0, U >= 0 and
h(p) = -p ln p - (1-p) ln(1-p):
  bonding orbital: s = h((1 + cos phi)/2),         from 0 to ln 2
  site orbital:    s = ln 2 + h((1 - sin phi)/2),  from ln 4 to ln 2
t: hopping, U: on-site repulsion (both in eV), s: entropy in nats.
The reference side uses fermion operators in the full 16-state space.
"""
import numpy as np
from functools import reduce

LN2 = np.log(2.0)

# Fermion operators; mode order: site 1 up, 1 down, site 2 up, 2 down.
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
modes = [reduce(np.kron, [parity] * k + [lower] + [np.eye(2)] * (3 - k))
         for k in range(4)]
one = np.eye(16)
for i in range(4):
    for j in range(4):
        anti = modes[i] @ modes[j].T + modes[j].T @ modes[i]
        assert np.allclose(anti, one * (i == j))

site1 = (modes[0], modes[1])
site2 = (modes[2], modes[3])
bonding = tuple((a + b) / np.sqrt(2) for a, b in zip(site1, site2))
antibonding = tuple((a - b) / np.sqrt(2) for a, b in zip(site1, site2))
number = sum(c.T @ c for c in modes)
two_electron = np.flatnonzero(np.isclose(np.diag(number), 2.0))
vacuum = one[:, 0]


def hamiltonian(t, U):
    H = np.zeros((16, 16))
    for a, b in zip(site1, site2):
        H -= t * (a.T @ b + b.T @ a)
    for up, down in (site1, site2):
        H += U * up.T @ up @ down.T @ down
    return H


def solve(t, U):
    """Two-electron energies and lowest two-electron state (16-vector)."""
    block = hamiltonian(t, U)[np.ix_(two_electron, two_electron)]
    energies, vectors = np.linalg.eigh(block)
    psi = np.zeros(16)
    psi[two_electron] = vectors[:, 0]
    return energies, psi


def orbital_density(psi, orbital):
    """4x4 density matrix in the order empty, up, down, double."""
    up, down = orbital
    empty = (one - up.T @ up) @ (one - down.T @ down)
    create = [one, up.T, down.T, up.T @ down.T]
    return np.array([[psi @ create[i] @ empty @ create[j].T @ psi
                      for i in range(4)] for j in range(4)])


def entropy(rho):
    w = np.linalg.eigvalsh(rho)
    w = w[w > 1e-15]
    return max(0.0, float(-np.sum(w * np.log(w))))


def entropies(ratio):
    """Site and bonding entropy from diagonalization at U/t = ratio."""
    psi = solve(1.0, ratio)[1]
    return (entropy(orbital_density(psi, site1)),
            entropy(orbital_density(psi, bonding)))


def binary_entropy(p):
    return -sum(x * np.log(x) for x in (p, 1.0 - p) if x > 0.0)


def formula_entropies(t, U):
    root = np.hypot(U, 4.0 * t)
    return (LN2 + binary_entropy((1.0 - U / root) / 2.0),
            binary_entropy((1.0 + 4.0 * t / root) / 2.0))


def pair(orbital_a, orbital_b):
    """Up electron in orbital a, down electron in orbital b."""
    return orbital_a[0].T @ orbital_b[1].T @ vacuum


# Two-by-two blocks of the Hamiltonian, and closure of their plane.
t, U = 1.0, 3.0
H = hamiltonian(t, U)
covalent = (pair(site1, site2) + pair(site2, site1)) / np.sqrt(2)
ionic = (pair(site1, site1) + pair(site2, site2)) / np.sqrt(2)
gg, uu = pair(bonding, bonding), pair(antibonding, antibonding)
local_plane = np.column_stack([covalent, ionic])
orbital_plane = np.column_stack([gg, uu])
local_block = local_plane.T @ H @ local_plane
orbital_block = orbital_plane.T @ H @ orbital_plane
assert np.allclose(local_block, [[0, -2 * t], [-2 * t, U]])
assert np.allclose(orbital_block,
                   [[U / 2 - 2 * t, U / 2], [U / 2, U / 2 + 2 * t]])
assert np.allclose(H @ local_plane, local_plane @ local_block)
assert np.allclose(gg, (ionic + covalent) / np.sqrt(2))
assert np.allclose(uu, (ionic - covalent) / np.sqrt(2))

# Spectrum, density matrices and entropies against the closed formulas.
for tt, UU in [(1, 0), (1, 0.1), (0.7, 1.9), (1, 3), (2.5, 10),
               (1, 30), (1, 1000)]:
    levels, psi = solve(tt, UU)
    root = np.hypot(UU, 4.0 * tt)
    expected = sorted([(UU - root) / 2, 0, 0, 0, UU, (UU + root) / 2])
    assert np.allclose(levels, expected, atol=1e-9)
    assert levels[1] - levels[0] > 1e-3 * tt
    p = (1.0 - UU / root) / 2.0
    q = (1.0 - 4.0 * tt / root) / 2.0
    site_w = np.diag([p / 2, (1 - p) / 2, (1 - p) / 2, p / 2])
    assert np.allclose(orbital_density(psi, site1), site_w, atol=1e-9)
    assert np.allclose(orbital_density(psi, bonding),
                       np.diag([q, 0, 0, 1 - q]), atol=1e-9)
    s_site, s_bond = formula_entropies(tt, UU)
    for orbital, value in [(site1, s_site), (site2, s_site),
                           (bonding, s_bond), (antibonding, s_bond)]:
        assert abs(entropy(orbital_density(psi, orbital)) - value) < 1e-8
    amplitudes = psi.reshape(4, 4)      # partial trace over site 2
    assert abs(entropy(amplitudes @ amplitudes.T) - s_site) < 1e-8

# End points, bounds and strict monotonicity from diagonalization.
start_site, start_bond = entropies(0.0)
assert abs(start_site - 2 * LN2) < 1e-12 and start_bond < 1e-12
curve = np.array([entropies(r) for r in np.geomspace(0.01, 1000, 60)])
assert np.all(np.diff(curve[:, 0]) < 0) and np.all(np.diff(curve[:, 1]) > 0)
assert np.all(curve[:, 0] > LN2) and np.all(curve[:, 1] < LN2)
assert np.all(np.abs(curve[-1] - LN2) < 1e-4)

# Leading laws near both ends; neglected terms are below 0.5 percent.
small, large = 0.04, 100.0
small_site, small_bond = entropies(small)
large_site, large_bond = entropies(large)
q_small, p_large = small**2 / 64, 4 / large**2
laws = [
    ("ln4 - s_site, U/t=0.04", 2 * LN2 - small_site, small**2 / 32),
    ("s_bond,       U/t=0.04", small_bond, q_small * (1 - np.log(q_small))),
    ("s_site - ln2, U/t=100 ", large_site - LN2,
     p_large * (1 - np.log(p_large))),
    ("ln2 - s_bond, U/t=100 ", LN2 - large_bond, 8 / large**2)]
for label, computed, law in laws:
    assert abs(computed / law - 1) < 0.005, label

# Duality: U/4t <-> 4t/U, that is U/t <-> 16 t/U.
for r in (0.5, 3.0, 20.0):
    assert abs(entropies(r)[0] - LN2 - entropies(16.0 / r)[1]) < 1e-9

# At t = 0 the ground level is degenerate and the entropy is ambiguous.
atomic_levels = solve(0.0, U)[0]
degeneracy = int(np.sum(np.isclose(atomic_levels, atomic_levels[0])))
product_entropy = entropy(orbital_density(pair(site1, site2), site1))
singlet_entropy = entropy(orbital_density(covalent, site1))
assert degeneracy == 4
assert product_entropy < 1e-12 and abs(singlet_entropy - LN2) < 1e-12

# Worked example.
levels, psi = solve(t, U)
site_weights = np.diag(orbital_density(psi, site1))
bond_weights = np.diag(orbital_density(psi, bonding))
s_site, s_bond = entropies(U / t)
print(f"hopping t = {t:.1f} eV, repulsion U = {U:.1f} eV")
print(f"sqrt(U^2 + 16 t^2) = {np.hypot(U, 4 * t):.4f} eV")
print(f"ground energy = {levels[0]:.4f} eV")
print(f"gap to triplet = {levels[1] - levels[0]:.4f} eV")
print(f"covalent weight = {(covalent @ psi)**2:.4f}")
print(f"ionic weight p = {(ionic @ psi)**2:.4f}")
print(f"weight of gg = {(gg @ psi)**2:.4f}")
print(f"weight of uu = {(uu @ psi)**2:.4f}")
print("orbital weights: empty, up, down, double")
print("  site    " + " ".join(f"{abs(w):.4f}" for w in site_weights))
print("  bonding " + " ".join(f"{abs(w):.4f}" for w in bond_weights))
print(f"h(p) for the site = {s_site - LN2:.4f} nat")
print(f"s_site = {s_site:.4f} nat = {s_site / LN2:.4f} bit")
print(f"s_bond = {s_bond:.4f} nat = {s_bond / LN2:.4f} bit")
print(f"ln 2 = {LN2:.4f} nat, ln 4 = {2 * LN2:.4f} nat")
print("sweep: U/t, s_site (nat), s_bond (nat)")
for r in (0, 0.5, 1, 2, 3, 4, 8, 20, 100, 1000):
    a, b = entropies(float(r))
    print(f"  {r:6.1f}  {a:.5f}  {b:.5f}")
print("leading laws: computed (nat), law (nat)")
for label, computed, law in laws:
    print(f"  {label}: {computed:.4e}  {law:.4e}")
print(f"t = 0: ground-level degeneracy = {degeneracy}")
print(f"t = 0, product state up-down: s_site = {product_entropy:.4f} nat")
print(f"t = 0, covalent singlet: s_site = {singlet_entropy:.4f} nat")
print("done: every assertion held")
```

Printed output:

```
hopping t = 1.0 eV, repulsion U = 3.0 eV
sqrt(U^2 + 16 t^2) = 5.0000 eV
ground energy = -1.0000 eV
gap to triplet = 1.0000 eV
covalent weight = 0.8000
ionic weight p = 0.2000
weight of gg = 0.9000
weight of uu = 0.1000
orbital weights: empty, up, down, double
  site    0.1000 0.4000 0.4000 0.1000
  bonding 0.1000 0.0000 0.0000 0.9000
h(p) for the site = 0.5004 nat
s_site = 1.1935 nat = 1.7219 bit
s_bond = 0.3251 nat = 0.4690 bit
ln 2 = 0.6931 nat, ln 4 = 1.3863 nat
sweep: U/t, s_site (nat), s_bond (nat)
     0.0  1.38629  0.00000
     0.5  1.37858  0.02531
     1.0  1.35659  0.07758
     2.0  1.28266  0.20664
     3.0  1.19355  0.32508
     4.0  1.10964  0.41650
     8.0  0.89979  0.58951
    20.0  0.74781  0.67379
   100.0  0.69667  0.69235
  1000.0  0.69320  0.69314
leading laws: computed (nat), law (nat)
  ln4 - s_site, U/t=0.04: 4.9996e-05  5.0000e-05
  s_bond,       U/t=0.04: 2.8990e-04  2.8992e-04
  s_site - ln2, U/t=100 : 3.5258e-03  3.5296e-03
  ln2 - s_bond, U/t=100 : 7.9893e-04  8.0000e-04
t = 0: ground-level degeneracy = 4
t = 0, product state up-down: s_site = 0.0000 nat
t = 0, covalent singlet: s_site = 0.6931 nat
done: every assertion held
```
